# Inverse photoemission and photoemission cross-sections related by detailed balance

## 1. Symmetry and dimensions fix the form

Photoemission (PE) takes a photon in and sends an electron out. Inverse photoemission (IPE) takes an electron in and sends a photon out. If each motion is the time reverse of the other, the same coupling drives both, and the properties of the target should cancel from the ratio of their cross-sections. What remains is kinematics: the photon wavevector $q$ and the electron wavevector $k$, both in vacuum.

A dimensionless ratio may then depend on $q/k$, and counting beam modes fixes the power. A beam of area $S$ and narrow solid angle $d\Omega$ contains $S\,p^2d\Omega/(2\pi)^2$ transverse modes of wavevector $p$. Let the photon and electron beams have areas $S_q$ and $S_k$. A photon in one mode causes emission into $d\Omega_k$ with probability $(d\sigma_{\rm PE}/d\Omega_k)\,d\Omega_k/S_q$. Dividing by the number of electron modes in $d\Omega_k$ gives the probability from one mode to one mode:

$$P_{q\to k}=\frac{(2\pi)^2}{S_qS_k}\,\frac{1}{k^2}\frac{d\sigma_{\rm PE}}{d\Omega_k},\qquad
P_{k\to q}=\frac{(2\pi)^2}{S_qS_k}\,\frac{1}{q^2}\frac{d\sigma_{\rm IPE}}{d\Omega_q}.$$

If time reversal makes these probabilities equal, then

$$\boxed{\frac{d\sigma_{\rm IPE}/d\Omega_q}{d\sigma_{\rm PE}/d\Omega_k}=\frac{q^2}{k^2}}\tag{1}$$

The equality of the probabilities still has to be proved, and the spin and polarization states have to be counted.

## 2. The two processes and the assumptions

Hartree atomic units are used in the derivation: $\hbar=m=e=1$, and $c$ is the speed of light. An electron moves in a real, spin-independent potential $U(\mathbf r)$, with Hamiltonian $h=p^2/2+U$. One spatial orbital $b$, chosen real, lies at a depth $B$ below the vacuum level. Electrons are independent, so filling or emptying $b$ leaves $U$ unchanged. Radiation acts to first order, and no photons are present to stimulate emission.

The processes are

- PE: photon $\mathbf q$ and an electron in $b$ become a free electron $\mathbf k$;
- IPE: a free electron $-\mathbf k$ falls into the empty orbital $b$ and emits a photon $-\mathbf q$.

The spin is unchanged, and the linear polarization $\boldsymbol\epsilon$ is the same in both. Energy conservation reads

$$\omega=E+B,\qquad q=\omega/c,\qquad k=\sqrt{2E}.\tag{2}$$

Thus photon energy and electron kinetic energy are equal only if $B=0$, that is, for a state at the vacuum level. For a bound state the photon energy is the larger.

## 3. The coupling is the same in both directions

The electron states are scattering states. In IPE the electron arrives as a plane wave and leaves scattered outgoing waves; this state is $\psi^{+}_{-\mathbf k}$. In PE the electron must end as a plane wave $\mathbf k$ at the detector, which requires the state $\psi^{-}_{\mathbf k}$, with incoming scattered waves. Since $U$ is real, the complex conjugate of a solution is a solution at the same energy. Conjugation reverses the plane wave and turns outgoing waves into incoming ones, so

$$\left(\psi^-_{\mathbf k}\right)^*=\psi^+_{-\mathbf k}.\tag{3}$$

In a box of volume $V$, with $\psi$ normalized to unit density far away, the electron state is $V^{-1/2}\psi$. The one-photon part of the coupling $\mathbf A\cdot\mathbf p/c$ carries the factor $\sqrt{2\pi/(\omega V)}$. Absorbing a photon $\mathbf q$ brings in $e^{i\mathbf q\cdot\mathbf r}$. Emitting a photon $-\mathbf q$ brings in $e^{-i(-\mathbf q)\cdot\mathbf r}$, which is the same function. The two matrix elements are therefore

$$M_{\rm PE}=\frac{1}{V}\sqrt{\frac{2\pi}{\omega}}\int(\psi^-_{\mathbf k})^*\,e^{i\mathbf q\cdot\mathbf r}\,(-i\boldsymbol\epsilon\cdot\nabla)\,b\;d^3r,$$

$$M_{\rm IPE}=\frac{1}{V}\sqrt{\frac{2\pi}{\omega}}\int b\,e^{i\mathbf q\cdot\mathbf r}\,(-i\boldsymbol\epsilon\cdot\nabla)\,\psi^+_{-\mathbf k}\;d^3r.$$

Insert (3) in the second integral and integrate by parts. The surface term vanishes because $b$ is localized:

$$\int b\,e^{i\mathbf q\cdot\mathbf r}(-i\boldsymbol\epsilon\cdot\nabla)(\psi^-_{\mathbf k})^*d^3r
=\int(\psi^-_{\mathbf k})^*\,(i\boldsymbol\epsilon\cdot\nabla)\left(b\,e^{i\mathbf q\cdot\mathbf r}\right)d^3r.$$

The derivative of the exponential gives $\boldsymbol\epsilon\cdot\mathbf q$, which is zero because light is transverse. The derivative of $b$ gives minus the integral in $M_{\rm PE}$. Hence

$$M_{\rm IPE}=-M_{\rm PE},\qquad |M_{\rm IPE}|^2=|M_{\rm PE}|^2\equiv|M|^2.\tag{4}$$

The dipole approximation was not needed. In the laboratory, (4) says that the electron gun takes the place of the electron analyser, and the photon detector takes the place of the lamp.

## 4. Detailed balance in a box

Place the target in a large box and consider two groups of states of the whole system: "photon present, $b$ filled" and "electron free, $b$ empty". Let every state in a narrow energy shell $dE$ be equally occupied. By (4), each transition is then balanced by its time reverse, in which all directions are reversed. The traffic from a group of photon states to a group of electron states is therefore balanced by the traffic between the same groups with directions reversed.

The number of photon states in the shell and in $d\Omega_q$ is

$$dN_q=\frac{V q^2\,dq\,d\Omega_q}{(2\pi)^3}=\frac{V q^2\,d\Omega_q}{(2\pi)^3}\,\frac{dE}{c},$$

because $dE=c\,dq$. For electrons of speed $v=dE/dk$,

$$dN_k=\frac{V k^2\,d\Omega_k}{(2\pi)^3}\,\frac{dE}{v}.$$

One particle in the box carries the flux $c/V$ or $v/V$. A rate is flux times cross-section, so equal traffic means

$$dN_q\,\frac{c}{V}\,\frac{d\sigma_{\rm PE}}{d\Omega_k}\,d\Omega_k
=dN_k\,\frac{v}{V}\,\frac{d\sigma_{\rm IPE}}{d\Omega_q}\,d\Omega_q .$$

On the left, the factor $c$ in the flux cancels the $1/c$ in the state count. On the right, $v$ cancels in the same way. The factors $dE\,d\Omega_q\,d\Omega_k/(2\pi)^3$ are common, and

$$q^2\,\frac{d\sigma_{\rm PE}}{d\Omega_k}=k^2\,\frac{d\sigma_{\rm IPE}}{d\Omega_q},$$

which is (1). The ratio is small because, for the same area and solid angle, a photon beam has far fewer transverse modes than an electron beam of similar energy. The difference between the speeds $c$ and $v$ leaves no further factor.

The state count was tested by listing the plane-wave modes of two cubic boxes, with sides of 40.3 electron wavelengths and 47.7 photon wavelengths. Modes were counted in a window 1 eV wide centred on 10 eV, then weighted by speed and divided by volume. The photon-to-electron ratio is $9.813\times10^{-6}$, against $q^2/k^2=9.785\times10^{-6}$. The difference is 0.3 % of the formula. It comes from the finite window and the discrete set of modes; over nearby box sizes it scatters by about 0.65 % and occasionally reaches 2 %.

## 5. Explicit cross-sections from the golden rule

The same result follows with all factors visible. In the dipole limit $e^{i\mathbf q\cdot\mathbf r}\to1$. From $[\mathbf r,h]=i\mathbf p$,

$$\langle\psi|\mathbf p|b\rangle=-i\langle\psi|\mathbf r h-h\mathbf r|b\rangle=-i(-B-E)\langle\psi|\mathbf r|b\rangle=i\omega\langle\psi|\mathbf r|b\rangle .$$

With $D=\langle\psi|\boldsymbol\epsilon\cdot\mathbf r|b\rangle$ this gives

$$|M|^2=\frac{2\pi}{\omega V^2}\,\omega^2|D|^2=\frac{2\pi\omega}{V^2}|D|^2 .$$

For PE, the density of final states per solid angle is $Vk^2/[(2\pi)^3v]=Vk/(2\pi)^3$, since $v=k$. Dividing the rate by the flux $c/V$,

$$\frac{d\sigma_{\rm PE}}{d\Omega_k}=\frac{V}{c}\,2\pi|M|^2\frac{Vk}{(2\pi)^3}=\frac{\omega k}{2\pi c}|D|^2.\tag{5}$$

For IPE, the density of photon states is $Vq^2/[(2\pi)^3c]$ and the flux is $k/V$:

$$\frac{d\sigma_{\rm IPE}}{d\Omega_q}=\frac{V}{k}\,2\pi|M|^2\frac{Vq^2}{(2\pi)^3c}=\frac{\omega q^2}{2\pi ck}|D|^2=\frac{\omega^3}{2\pi c^3k}|D|^2.\tag{6}$$

The quotient of (6) and (5) is $q^2/k^2$.

## 6. Sums over polarization and spin

Many measurements do not resolve polarization or spin. Let $\sigma_{\rm PE}$ be the total cross-section for one electron in $b$, averaged over the incident photon's direction and its two polarizations. Let $\sigma_{\rm IPE}$ be the total for an incident electron averaged over direction, summed over both photon polarizations. Integrate (1) over both solid angles and sum over polarization. On the PE side, undoing the averages gives $2\times4\pi\,\sigma_{\rm PE}$. On the IPE side, the direction average gives $4\pi\,\sigma_{\rm IPE}$. Therefore

$$\sigma_{\rm IPE}=2\,\frac{q^2}{k^2}\,\sigma_{\rm PE}\qquad\text{(one spin channel)}.\tag{7}$$

A doubly filled orbital has two electrons that can absorb, so its PE cross-section is $2\sigma_{\rm PE}$. An empty orbital accepts an incident electron of either spin with the cross-section $\sigma_{\rm IPE}$. Thus

$$\frac{\sigma_{\rm IPE}(\text{empty})}{\sigma_{\rm PE}(\text{filled})}=\frac{q^2}{k^2}.\tag{8}$$

The factor 2 for polarization cancels the factor 2 for spin. This cancellation relies on independent electrons.

For a spherical orbital the sums can be done by hand. The vector $\mathbf d=\langle b|\mathbf r|\psi^+\rangle$ is parallel to the electron's direction. In (5), $|D|^2=|\mathbf d|^2\cos^2\theta$ integrates to $4\pi|\mathbf d|^2/3$. In (6), the two polarizations together give $|\mathbf d|^2\sin^2\theta$, which integrates to $8\pi|\mathbf d|^2/3$. Hence

$$\sigma_{\rm PE}=\frac{2\omega k}{3c}|\mathbf d|^2,\qquad \sigma_{\rm IPE}=\frac{4\omega^3}{3c^3k}|\mathbf d|^2,$$

and their quotient is $2\omega^2/(c^2k^2)$, in agreement with (7).

## 7. A test on hydrogen

Hydrogen provides a case in which both cross-sections can be calculated separately. A 10 eV photon removes the 2s electron with a kinetic energy of 6.599 eV. The PE cross-section was obtained from the absorptive part of the atom's polarizability, without a continuum wavefunction. The IPE cross-section was obtained from the closed-form Coulomb scattering state and the spontaneous-emission rate. The results are

$$\sigma_{\rm PE}=1.2855\ \text{Mb},\qquad \sigma_{\rm IPE}=3.8123\times10^{-5}\ \text{Mb}.$$

Their ratio is $2.96572\times10^{-5}$. The kinematic factor is $q^2/k^2=1.48286\times10^{-5}$, and twice this is the ratio found, as (7) requires. Against two electrons in the orbital, the ratio is $1.48286\times10^{-5}$, as (8) requires.

The reversal of directions was tested on the polar orbital $(2s+2p_z)/\sqrt2$, which is also an energy eigenstate because 2s and 2p are degenerate in this model. The light was polarized along $z$, and the photoelectron left along $+z$. For an IPE electron travelling along $-z$, the differential ratio is $1.48286\times10^{-5}$, equal to $q^2/k^2$. For one travelling along $+z$, it is $8.26291\times10^{-5}$, more than five times larger. Equation (1) therefore relates reversed geometries; for an orbital without inversion symmetry, keeping the electron's direction can give a very different number.

## 8. The value at 10 eV, and the limits

Restoring ordinary units, (2) gives

$$\frac{q^2}{k^2}=\frac{\omega^2}{2c^2E}\;\longrightarrow\;\frac{(\hbar\omega)^2}{2mc^2E}.\tag{9}$$

When both energies are 10 eV, $q=0.05068\ \text{nm}^{-1}$ and $k=16.201\ \text{nm}^{-1}$, so

$$\frac{q^2}{k^2}=\left(\frac{0.05068}{16.201}\right)^2=9.785\times10^{-6}\approx10^{-5}.$$

Equivalently, the photon wavelength is 124.0 nm and the electron wavelength is 0.3878 nm. At equal energies (9) reduces to $E/(2mc^2)$, or $10\ \text{eV}/(2\times511.00\ \text{keV})$. The small number compares the electron's kinetic energy with its rest energy.

For a fixed bound state the photon energy follows the electron energy, and the ratio is

$$R(E)=\frac{(E+B)^2}{2mc^2E}.$$

Three regimes follow for $B>0$:

- For $E\ll B$, $R\approx B^2/(2mc^2E)$. The ratio grows towards threshold because the number of transverse electron modes falls as $k^2$ while the photon keeps a finite wavevector.
- Setting $d\ln R/dE=2/(E+B)-1/E=0$ gives $E=B$. There the ratio has its minimum, $R=2B/(mc^2)$.
- For $E\gg B$, still well below the rest energy, $R\approx E/(2mc^2)$, and the binding energy no longer matters.

An increase of $R$ near threshold does not by itself say how $\sigma_{\rm IPE}$ behaves, since $\sigma_{\rm PE}$ varies as well. If $D$ tends to a finite non-zero value, which is possible for a short-range potential, (5) gives $\sigma_{\rm PE}\propto k$ and (6) gives $\sigma_{\rm IPE}\propto1/k$. In hydrogen the attractive Coulomb tail makes $|D|^2$ grow as $1/k$ instead, so $\sigma_{\rm PE}$ tends to a constant and $\sigma_{\rm IPE}$ grows as $1/k^2$.

## 9. A high-k gate stack

In band alignment, PE locates filled valence states and IPE locates empty conduction states. Consider a rough model of 3 nm HfO$_2$ on 1 nm SiO$_2$ on silicon. The detector accepts 10 eV photons, and the HfO$_2$ conduction-band edge lies 2 eV below vacuum. Electrons that reach the edge have $E=10-2=8$ eV, and

$$\frac{q^2}{k^2}=\frac{(10\ \text{eV})^2}{2\times511.00\ \text{keV}\times8\ \text{eV}}=1.22\times10^{-5}.$$

To estimate a signal, suppose that the conduction states of one HfO$_2$ unit, if filled, would have a PE cross-section of 10 Mb, or $10^{-17}\ \text{cm}^2$. With $2.8\times10^{22}$ units per cm$^3$ and a depth of 1 nm for the electrons, the PE probability per photon is

$$Y_{\rm PE}=(2.8\times10^{22})(10^{-17})(10^{-7})=0.028 .$$

At the same depth, IPE yields $0.028\times1.22\times10^{-5}=3.4\times10^{-7}$ photons per electron. A beam of 1 µA and an overall detection efficiency of 0.01 then give about $2\times10^4$ counts per second. This is an order of magnitude: the cross-section is a round input, and the count would be spread over the width of the band.

**The orbitals differ.** At one photon energy, the measured comparison is

$$\frac{\sigma_{\rm IPE}(\text{conduction})}{\sigma_{\rm PE}(\text{valence})}=\frac{q^2}{k_c^2}\;\frac{\sigma_{\rm PE}(\text{conduction, if filled})}{\sigma_{\rm PE}(\text{valence})},$$

where $k_c$ belongs to the IPE electron. Detailed balance fixes the first factor but not the second. In hydrogen, with the photon energy held at 10 eV, the 2p cross-section is 0.321 times the 2s one, although the two binding energies are equal. A factor of three from the orbital alone is thus possible, but it is neither typical nor a bound: the same hydrogen ratio is 0.89 at 3.5 eV and 0.155 at 21.2 eV. The value for HfO$_2$ needs its own calculation.

**Small corrections.** A beam energy spread of 0.3 eV changes $q^2/k^2$ by 3.75 % from one end of the spread to the other, at fixed photon energy. The relativistic correction to $k^2$ is $8\times10^{-6}$ of its value. At 300 K the number of thermal photons per mode is about $10^{-168}$, so stimulated emission is negligible. For a 1 nm attenuation length, $e^{-3}$, or 5 %, of the electrons cross the HfO$_2$ unscattered and can add a signal from below.

**Charging.** Trapped electrons shift the energy scale. For charge on the outer surface, and with the silicon treated as a metal, the two oxides act as capacitors in series, $\Delta V$ being the drop across them:

$$Q=\frac{\varepsilon_0\,\Delta V}{t_1/\varepsilon_1+t_2/\varepsilon_2}.$$

With relative permittivities 20 and 3.9, a 0.1 V drop across the oxides needs 0.218 µC/cm$^2$. Real silicon adds band bending, because the counter-charge lies in a space-charge layer. In equilibrium at 300 K and a doping of $10^{17}\ \text{cm}^{-3}$, this charge gives a total shift of about 0.2 V on p-type and 1 V on n-type silicon; only very heavy doping approaches the metal limit. The fields are 0.12 MV/cm in HfO$_2$ and 0.63 MV/cm in SiO$_2$, below rough breakdown fields of several MV/cm. A 1 µA beam on 0.01 cm$^2$ delivers this charge in 2.2 ms if all of it is trapped.

Tunnelling to the silicon opposes the build-up. For a barrier $\phi_i$, mass $m_i$ and attempt rate $\nu$, the release time is

$$\tau=\nu^{-1}\exp\Big(2\sum_i\kappa_it_i\Big),\qquad \kappa_i=\sqrt{2m_i\phi_i}/\hbar .$$

Barriers of 1.5 eV in HfO$_2$ and 3 eV in SiO$_2$, masses of 0.2 and 0.4 electron masses and $\nu=10^{13}\ \text{s}^{-1}$ give $\tau\approx0.15$ s. In a steady state, a trapped fraction $f$ of the current density $J$ holds the charge $Q=fJ\tau$. The 0.1 V drop across the oxides then corresponds to $f=Q/(J\tau)=2.2\ \text{ms}/0.15\ \text{s}$, roughly 1 %. The exponent makes this estimate very sensitive to the barriers and thicknesses. The two barriers imply a 1.5 eV step between the oxide band edges, whereas the 2 eV depth used above and an SiO$_2$ edge about 0.9 eV below vacuum give 1.1 eV. Pairs consistent with those depths give $\tau\approx0.07$ s (1.5 and 2.6 eV) or 1.3 s (1.9 and 3 eV), so $f$ could lie anywhere from about 3 % to 0.2 %.

**Beside a real stack.** The thicknesses, permittivities and band-edge depth are rough but typical values for HfO$_2$ on silicon, and detection near 10 eV is a usual choice in IPE. The 10 Mb cross-section is an assumed round number, and the count rate scales with it. Real stacks break the assumption of independent electrons: PE leaves a hole and IPE adds an electron, and the surroundings respond differently. Real valence and conduction orbitals also differ, so $1.22\times10^{-5}$ is the kinematic part of a measured intensity ratio. In hydrogen at 10 eV the orbital part moves that ratio by a factor of three, a value that changes with photon energy and does not carry over to HfO$_2$. Charging of the size above would move the inferred band edge by at least 0.1 eV, and by more once band bending in the silicon is added. The main values of the model are collected in the numerical output below.

## Computed values

```
EQUAL ENERGIES: photon 10 eV, electron 10 eV
photon wavevector q = 0.05068 1/nm
electron wavevector k = 16.201 1/nm
photon wavelength = 124.0 nm
electron wavelength = 0.3878 nm
electron rest energy = 511.00 keV
ratio q^2/k^2 = 9.785e-06
ratio from counted box modes = 9.813e-06
HYDROGEN TEST: photon 10 eV, n=2 orbitals
electron kinetic energy = 6.599 eV
PE cross-section 2s, one electron = 1.2855 Mb
IPE cross-section into 2s = 3.8123e-05 Mb
IPE/PE, one spin channel = 2.96572e-05
IPE/PE, filled orbital = 1.48286e-05
q^2/k^2 here = 1.48286e-05
polar orbital, reversed directions = 1.48286e-05
polar orbital, not reversed = 8.26291e-05
PE cross-section 2p, one electron = 0.4127 Mb
2p/2s PE cross-sections = 0.321
ROUGH HfO2/SiO2/Si EXAMPLE: inputs
photon 10.0 eV; band edge below vacuum 2.0 eV
PE cross-section per HfO2 unit = 10.0 Mb
HfO2 units = 2.8e+22 1/cm3
electron escape depth = 1.0 nm
current 1.0 uA; spot 0.01 cm2
detector efficiency with solid angle = 0.01
HfO2 3.0 nm, permittivity 20.0
SiO2 1.0 nm, permittivity 3.9
masses HfO2 0.2, SiO2 0.4 electron masses
barriers HfO2 1.5 eV, SiO2 3.0 eV
attempt rate = 1e+13 1/s
ROUGH HfO2/SiO2/Si EXAMPLE: results
electron kinetic energy = 8.0 eV
ratio q^2/k^2 = 1.223e-05
PE events per photon = 0.028
IPE photons per electron = 3.42e-07
detected photons = 2.1e+04 1/s
NEGLECTED EFFECTS
ratio change over 0.3 eV spread = 3.75 %
relativistic change of k^2 = 7.83e-06
log10 thermal photons per mode, 300 K = -168
electrons crossing HfO2 unscattered = 5.0 %
surface charge for 0.1 V shift = 0.218 uC/cm2
field in HfO2 = 0.123 MV/cm
field in SiO2 = 0.631 MV/cm
time to charge if all trapped = 2.18 ms
tunnel release time = 153.7 ms
trapped fraction giving that shift = 1.42e-02
```
